# Correlated double sampling of a two-level trap signal: a numerical check

```python
"""
Correlated double sampling (CDS) of a two-level trap signal.

Output V = V0 - A*n, n = 0 (trap empty) or 1 (filled); D = V(t+T) - V(t).
tau_c: mean capture time (empty), tau_e: mean emission time (filled),
p = tau_e/(tau_c+tau_e), 1/tau = 1/tau_c + 1/tau_e.
Result under test, for a stationary trap and instantaneous samples:
  P(D=+A) = P(D=-A) = p(1-p)(1-exp(-T/tau)),
  Var D = 2 A^2 p(1-p)(1-exp(-T/tau)).
Times are in microseconds, voltages in microvolts unless named otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, null_space
from scipy.optimize import brentq


# ---------- derived formulas (variances in units of A^2) ----------
def occupancy(tau_c, tau_e):
    return tau_e / (tau_c + tau_e)


def relaxation(tau_c, tau_e):
    return tau_c * tau_e / (tau_c + tau_e)


def side_weight(tau_c, tau_e, T):
    p = occupancy(tau_c, tau_e)
    return p * (1 - p) * (1 - np.exp(-T / relaxation(tau_c, tau_e)))


def cds_variance(tau_c, tau_e, T):
    return 2 * side_weight(tau_c, tau_e, T)


def filtered_cds_variance(tau_c, tau_e, T, tau_a):
    p = occupancy(tau_c, tau_e)
    a, b = 1 / relaxation(tau_c, tau_e), 1 / tau_a

    def covariance(t):
        return p * (1 - p) * b * (b * np.exp(-a * t) - a * np.exp(-b * t)) / (b * b - a * a)
    return 2 * (covariance(0.0) - covariance(T))


def spectrum(omega, tau_c, tau_e):
    p, tau = occupancy(tau_c, tau_e), relaxation(tau_c, tau_e)
    return 4 * p * (1 - p) * tau / (1 + (omega * tau) ** 2)


# ---------- independent road: rate matrix ----------
def rate_matrix(tau_c, tau_e):
    return np.array([[-1 / tau_c, 1 / tau_c], [1 / tau_e, -1 / tau_e]])


def stationary(tau_c, tau_e):
    v = null_space(rate_matrix(tau_c, tau_e).T)[:, 0]
    return v / v.sum()


def joint_probabilities(tau_c, tau_e, T, initial=None):
    """Element [i, j]: state i at the first sample and j at the second."""
    start = stationary(tau_c, tau_e) if initial is None else initial
    return np.diag(start) @ expm(rate_matrix(tau_c, tau_e) * T)


def variance_from_joint(J):
    mean = J[1, 0] - J[0, 1]
    return J[1, 0] + J[0, 1] - mean ** 2


# ---------- independent road: random switching, event by event ----------
def simulate(count, tau_c, tau_e, T, tau_a, rng):
    begin = -12 * tau_a          # earlier history enters the filter only as exp(-12)
    state = rng.random(count) < occupancy(tau_c, tau_e)
    clock = np.full(count, begin)
    sample_times = (0.0, T)
    level = np.zeros((2, count))
    smooth = np.array([state * np.exp(-(s - begin) / tau_a) for s in sample_times])
    switches = np.zeros(count, dtype=int)
    while np.any(clock < T):
        end = clock + rng.exponential(size=count) * np.where(state, tau_e, tau_c)
        for k, s in enumerate(sample_times):
            inside = (clock <= s) & (end > s)
            level[k, inside] = state[inside]
            lo, hi = np.minimum(clock, s), np.minimum(end, s)
            smooth[k] += state * (np.exp(-(s - hi) / tau_a) - np.exp(-(s - lo) / tau_a))
        switches += (end > 0) & (end < T)
        clock, state = end, ~state
    return level[0] - level[1], smooth[0] - smooth[1], switches


# ---------- example: source follower, gate held at a fixed voltage, rough values ----------
# (a pixel's gate floats, which makes the step A larger and changes the noise)
width_um, length_um, oxide_nm, gain = 0.3, 0.6, 7.0, 0.85
tau_c, tau_e, T = 30.0, 10.0, 3.0
temperature, hot, activation_eV = 300.0, 333.0, 0.5
tau_a, column_pF, lead_time = 0.1, 5.0, 2.0
frames, trap_depth_nm = 5000, 1.0
trap_density, tunnel_length_nm = 1e16, 0.1     # 1/(eV cm^3), nm

p, tau = occupancy(tau_c, tau_e), relaxation(tau_c, tau_e)
gate_area = width_um * length_um * 1e-12
gate_cap = 3.9 * const.epsilon_0 / (oxide_nm * 1e-9) * gate_area
A = gain * const.e / gate_cap * 1e6
w = side_weight(tau_c, tau_e, T)
var = cds_variance(tau_c, tau_e, T)
raw = p * (1 - p)

# peak weights, symmetry and variance against the matrix exponential
for tc, te in ((30.0, 10.0), (2.0, 50.0), (7.0, 7.0)):
    for interval in (0.01, 0.5, 3.0, 40.0):
        J = joint_probabilities(tc, te, interval)
        assert abs(J[0, 1] - side_weight(tc, te, interval)) < 1e-12
        assert abs(J[1, 0] - J[0, 1]) < 1e-12
        assert abs(variance_from_joint(J) - cds_variance(tc, te, interval)) < 1e-12

# limits, break-even interval and largest side peak
tiny = variance_from_joint(joint_probabilities(tau_c, tau_e, 0.01))
assert abs(tiny / (2 * 0.01 / (tau_c + tau_e)) - 1) < 2e-3   # next order is T/(2 tau)
late = variance_from_joint(joint_probabilities(tau_c, tau_e, 60 * tau))
assert abs(late - 2 * raw) < 1e-10
pi_stat = stationary(tau_c, tau_e)
break_even = brentq(lambda s: variance_from_joint(joint_probabilities(tau_c, tau_e, s))
                    - pi_stat[0] * pi_stat[1], 0.01, 100.0)
assert abs(break_even - tau * np.log(2)) < 1e-8
largest = max(joint_probabilities(10.0, 10.0 * r, s)[0, 1]
              for r in np.logspace(-2, 2, 41) for s in (0.1, 1.0, 10.0, 1000.0))
assert largest < 0.25 + 1e-12 and largest > 0.2499

# spectrum against the resolvent of the rate matrix, then Fourier quadrature
deviation = np.array([0.0, 1.0]) - pi_stat[1]
for omega in (0.01, 0.1, 1.0, 5.0):
    resolved = np.linalg.solve(1j * omega * np.eye(2) - rate_matrix(tau_c, tau_e),
                               deviation.astype(complex))
    direct = 4 * np.real(np.sum(deviation * pi_stat * resolved))
    assert abs(direct / spectrum(omega, tau_c, tau_e) - 1) < 1e-8


def spectral_variance(filter_time):
    def density(omega):
        return spectrum(omega, tau_c, tau_e) / (1 + (omega * filter_time) ** 2) / (2 * np.pi)
    flat = quad(density, 0, np.inf, limit=200)[0]
    wave = quad(density, 0, np.inf, weight='cos', wvar=T, limit=200)[0]
    return 2 * (flat - wave)


var_spectral = spectral_variance(0.0)
var_filtered = filtered_cds_variance(tau_c, tau_e, T, tau_a)
assert abs(var_spectral - var) < 1e-6
assert abs(spectral_variance(tau_a) - var_filtered) < 1e-6

# random switching: tolerances are five standard errors
runs = 400000
D, D_smooth, switches = simulate(runs, tau_c, tau_e, T, tau_a, np.random.default_rng(7))


def agrees(fraction, expected):
    return abs(fraction - expected) < 5 * np.sqrt(expected * (1 - expected) / runs)


never = (1 - p) * np.exp(-T / tau_c) + p * np.exp(-T / tau_e)
round_trips = 1 - 2 * w - never
sim_plus, sim_minus = np.mean(D == 1), np.mean(D == -1)
assert agrees(sim_plus, w) and agrees(sim_minus, w)
assert agrees(np.mean(switches == 0), never)
assert agrees(np.mean((D == 0) & (switches > 0)), round_trips)
assert np.all((switches % 2 == 1) == (D != 0))
squares = D_smooth ** 2
assert abs(squares.mean() - var_filtered) < 5 * squares.std() / np.sqrt(runs)
between = np.mean(np.abs(D_smooth - np.round(D_smooth)) > 0.05)
between_formula = 4 * tau_a * np.log(19) / (tau_c + tau_e)
assert abs(between / between_formula - 1) < 0.10   # formula is first order in tau_a

# trap empty at switch-on, lead_time before the first sample
p_first = p * (1 - np.exp(-lead_time / tau))
capture_on = (1 - p_first) * p * (1 - np.exp(-T / tau))
emission_on = p_first * (1 - p) * (1 - np.exp(-T / tau))
first = np.array([1.0, 0.0]) @ expm(rate_matrix(tau_c, tau_e) * lead_time)
J_on = joint_probabilities(tau_c, tau_e, T, first)
assert abs(J_on[0, 1] - capture_on) < 1e-12 and abs(J_on[1, 0] - emission_on) < 1e-12
var_on = variance_from_joint(J_on)

# thermal noise of the samples blurs the three peaks
noise = np.sqrt(const.k * temperature / (column_pF * 1e-12)) * 1e6
grid = np.linspace(-3 * A, 3 * A, 12001)


def blurred(sigma_sample):
    s = np.sqrt(2) * sigma_sample
    return sum(weight * np.exp(-(grid - centre) ** 2 / (2 * s * s))
               for weight, centre in ((w, -A), (1 - 2 * w, 0.0), (w, A))) / (s * np.sqrt(2 * np.pi))


def maxima(sigma_sample):
    slope = np.diff(blurred(sigma_sample))
    return int(np.sum((slope[:-1] > 0) & (slope[1:] <= 0)))


total_var = var * A ** 2 + 2 * noise ** 2
numeric_var = np.sum(grid ** 2 * blurred(noise)) * (grid[1] - grid[0])
assert abs(numeric_var / total_var - 1) < 1e-4
low, high = 15.0, 120.0
assert maxima(low) == 3 and maxima(high) == 1
for _ in range(40):
    middle = 0.5 * (low + high)
    if maxima(middle) == 3:
        low = middle
    else:
        high = middle

# heating, trap depth, further traps
kB_eV = const.k / const.e
speedup = np.exp(activation_eV / kB_eV * (1 / temperature - 1 / hot))
var_hot = cds_variance(tau_c / speedup, tau_e / speedup, T)
depth_factor = 1 - trap_depth_nm / oxide_nm
more_traps = (trap_density * 4 * kB_eV * temperature * gate_area * 1e4
              * tunnel_length_nm * 1e-7 * np.log(10))
two_trap_peaks = len({round(i * 1.0 + j * 0.6, 6) for i in (-1, 0, 1) for j in (-1, 0, 1)})

print(f"Gate width, length: {width_um}, {length_um} um; oxide {oxide_nm} nm; gain {gain}")
print(f"Gate capacitance: {gate_cap * 1e15:.3f} fF")
print(f"Step A at the output, gate voltage fixed: {A:.1f} uV")
print(f"tau_c, tau_e, T: {tau_c}, {tau_e}, {T} us; temperature {temperature} K")
print(f"Occupancy p: {p:.4f}; relaxation time tau: {tau:.3f} us")
print(f"exp(-T/tau): {np.exp(-T / tau):.4f}")
print(f"Raw variance p(1-p): {raw:.4f} A^2 = {raw * A**2:.0f} uV^2")
print(f"Raw rms: {np.sqrt(raw) * A:.1f} uV")
print(f"Weight of each side peak: {w:.5f}; centre: {1 - 2 * w:.5f}")
print(f"Simulated weights at +A, -A: {sim_plus:.5f}, {sim_minus:.5f} ({runs} runs)")
print(f"Centre, never switched: {never:.5f}; round trips: {round_trips:.5f}")
print(f"Expected counts in {frames} frames, side / centre: "
      f"{frames * w:.0f} / {frames * (1 - 2 * w):.0f}")
print(f"Counting scatter of one side peak: {np.sqrt(frames * w * (1 - w)):.1f} counts")
print(f"CDS variance: {var:.5f} A^2 = {var * A**2:.0f} uV^2")
print(f"CDS rms: {np.sqrt(var) * A:.1f} uV = {np.sqrt(var) * A / 1000:.4f} mV")
print(f"CDS variance from spectrum: {var_spectral:.5f} A^2")
print(f"CDS / raw variance: {var / raw:.4f}")
print(f"Short-interval estimate at T: {2 * T / (tau_c + tau_e):.4f} A^2")
print(f"Long-interval variance: {2 * raw:.4f} A^2; rms {np.sqrt(2 * raw) * A:.1f} uV")
print(f"Break-even interval: {break_even:.3f} us")
print(f"Largest side weight in scan: {largest:.4f}")
print("Table: T (us), side weight, variance (uV^2), rms (uV), CDS/raw variance")
for s in (0.5, 1.0, 3.0, 5.0, 10.0, 30.0, 100.0):
    v = cds_variance(tau_c, tau_e, s)
    print(f"  {s:5.1f}  {v / 2:.4f}  {v * A**2:7.0f}  {np.sqrt(v) * A:6.1f}  {v / raw:.3f}")
print(f"Readout time constant: {tau_a} us; variance with it: {var_filtered:.5f} A^2")
print(f"Change of variance by readout: {100 * (var_filtered / var - 1):.2f} %")
print(f"Samples between peaks: simulated {between:.4f}, estimate {between_formula:.4f}")
print(f"Column capacitance: {column_pF} pF; thermal noise per sample: {noise:.1f} uV")
print(f"Noise of the difference: {np.sqrt(2) * noise:.1f} uV; maxima seen: {maxima(noise)}")
print(f"Total rms with thermal noise: {np.sqrt(total_var):.1f} uV")
print(f"Side maxima (instantaneous samples) vanish above noise per sample of: {low:.1f} uV")
print(f"Switch-on {lead_time} us before first sample: occupancy then {p_first:.4f}")
print(f"  weight at -A: {capture_on:.4f}; at +A: {emission_on:.4f}")
print(f"  mean: {(emission_on - capture_on) * A:.1f} uV; variance: {var_on:.4f} A^2")
print(f"At {hot} K ({activation_eV} eV): times shorter by {speedup:.2f}, "
      f"tau {tau / speedup:.2f} us")
print(f"  variance: {var_hot:.4f} A^2; rms {np.sqrt(var_hot) * A:.1f} uV; "
      f"CDS/raw {var_hot / raw:.3f}")
print(f"Trap {trap_depth_nm} nm deep: A times {depth_factor:.3f} = {A * depth_factor:.1f} uV")
print(f"Trap density: {trap_density:.0e} /(eV cm^3); tunnel length {tunnel_length_nm} nm")
print(f"Further traps expected per decade of time: {more_traps:.3f}")
print(f"Peaks with a second trap of step 0.6 A: {two_trap_peaks}")
print("PASS")
```

It prints:

```
Gate width, length: 0.3, 0.6 um; oxide 7.0 nm; gain 0.85
Gate capacitance: 0.888 fF
Step A at the output, gate voltage fixed: 153.4 uV
tau_c, tau_e, T: 30.0, 10.0, 3.0 us; temperature 300.0 K
Occupancy p: 0.2500; relaxation time tau: 7.500 us
exp(-T/tau): 0.6703
Raw variance p(1-p): 0.1875 A^2 = 4410 uV^2
Raw rms: 66.4 uV
Weight of each side peak: 0.06181; centre: 0.87637
Simulated weights at +A, -A: 0.06173, 0.06165 (400000 runs)
Centre, never switched: 0.86383; round trips: 0.01254
Expected counts in 5000 frames, side / centre: 309 / 4382
Counting scatter of one side peak: 17.0 counts
CDS variance: 0.12363 A^2 = 2908 uV^2
CDS rms: 53.9 uV = 0.0539 mV
CDS variance from spectrum: 0.12363 A^2
CDS / raw variance: 0.6594
Short-interval estimate at T: 0.1500 A^2
Long-interval variance: 0.3750 A^2; rms 93.9 uV
Break-even interval: 5.199 us
Largest side weight in scan: 0.2500
Table: T (us), side weight, variance (uV^2), rms (uV), CDS/raw variance
    0.5  0.0121      569    23.9  0.129
    1.0  0.0234     1101    33.2  0.250
    3.0  0.0618     2908    53.9  0.659
    5.0  0.0912     4292    65.5  0.973
   10.0  0.1381     6496    80.6  1.473
   30.0  0.1841     8659    93.1  1.963
  100.0  0.1875     8821    93.9  2.000
Readout time constant: 0.1 us; variance with it: 0.11865 A^2
Change of variance by readout: -4.03 %
Samples between peaks: simulated 0.0288, estimate 0.0294
Column capacitance: 5.0 pF; thermal noise per sample: 28.8 uV
Noise of the difference: 40.7 uV; maxima seen: 3
Total rms with thermal noise: 67.6 uV
Side maxima (instantaneous samples) vanish above noise per sample of: 31.2 uV
Switch-on 2.0 us before first sample: occupancy then 0.0585
  weight at -A: 0.0776; at +A: 0.0145
  mean: -9.7 uV; variance: 0.0881 A^2
At 333.0 K (0.5 eV): times shorter by 6.80, tau 1.10 us
  variance: 0.3503 A^2; rms 90.8 uV; CDS/raw 1.868
Trap 1.0 nm deep: A times 0.857 = 131.5 uV
Trap density: 1e+16 /(eV cm^3); tunnel length 0.1 nm
Further traps expected per decade of time: 0.043
Peaks with a second trap of step 0.6 A: 9
PASS
```
